Magnetic Feshbach resonance: how a field sets the scattering length

1. The result and its conventions

Two slow atoms collide. Their separation is r, their reduced mass is m, and their relative motion has energy E = ħ²k²/(2m). The internal states of the two separated atoms define a channel. A channel is open if its threshold, the energy of the resting separated pair, lies below the total energy, and closed if it lies above. The open threshold is taken as the zero of energy at every magnetic field B.

The closed channel holds one bound level. Measured from the open threshold, its energy is

ε(B) = δμ (B − Bc),

where δμ is the magnetic moment of the separated open-channel pair minus that of the closed level, and Bc is the field at which the uncoupled level crosses the threshold.

Let u(r) be r times the radial wavefunction of the open channel with zero angular momentum (the s wave). It obeys u(0) = 0. Beyond the range of the forces it is proportional to sin(kr + δ), which defines the phase shift δ up to a multiple of π. The scattering length is

a = −lim (tan δ)/k for k → 0,

so that the zero-energy wave is proportional to r − a outside the forces. The quantities a_bg and δ_bg are the scattering length and phase shift with the coupling to the closed level switched off.

The result to be derived is

a(B) = a_bg [1 − Δ/(B − B0)].

It has a pole at B0 and a zero at B0 + Δ. The width Δ carries a sign, and the derivations show that a_bg δμ Δ is positive.

2. The model equations

Write the closed-channel wave as A φ(r), where φ is the real, normalised bound level and A its amplitude. Projecting the Schrödinger equation on the open channel and on φ gives

(1)  −(ħ²/2m) u″ + V u + A W = E u
(2)  ε A + ∫ W u dr = E A

All integrals over r run from 0 to ∞. V(r) is the open-channel potential. W(r) is the coupling energy between the channels multiplied by φ(r). Both are real, independent of B, and vanish or decay exponentially at large r.

Let U(r) be the zero-energy solution of (1) with W = 0, scaled so that U = r − a_bg outside the forces. Define the overlap

I = ∫ W U dr.

The premises are that a_bg is finite and non-zero, that δμ is non-zero, and that I is non-zero.

3. First derivation: a level in a continuum

This route solves (1) and (2) at finite energy and then lets k go to zero.

Step 1: a basis. With W = 0, the open channel has continuum solutions ψ_E. Normalise them in energy, ∫ ψ_E ψ_E' dr = δ(E − E'), where the right-hand side is a delta function. At large r this requires

ψ_E = N sin(kr + δ_bg), N² = 2m/(πħ²k).

The factor follows because the sine waves give (π/2) δ(k − k'), and δ(k − k') = (ħ²k/m) δ(E − E'). There may also be bound states ψ_n with energies E_n < 0. Define the couplings

w(E) = ∫ W ψ_E dr, w_n = ∫ W ψ_n dr.

Step 2: the open-channel wave. The function

u = ψ_E + A [ P∫ dE' w(E') ψ_E'/(E − E') + Σ w_n ψ_n/(E − E_n) ]

solves (1). Here P denotes the principal value and E' runs from 0 to ∞. To verify this, let H be the open-channel Hamiltonian and apply E − H. The first term gives zero. In the bracket each denominator cancels, and completeness of the basis turns what remains into W. Hence (E − H)u = A W, which is (1).

Step 3: the wave at large r. The bound functions ψ_n decay, so the principal-value integral decides. Change the variable from E' to k':

dE'/(E − E') = −dk' [1/(k' − k) + 1/(k' + k)].

By the Riemann–Lebesgue lemma, the parts of the integral without a singularity vanish as r → ∞, because the sine oscillates ever faster in k'. The singular part remains. Put y = k' − k and θ = kr + δ_bg. The smooth factors take their values at y = 0, and the integral becomes

−w N P∫ sin(θ + yr)/y dy = −w N cos θ ∫ sin(yr)/y dy = −π w N cos θ,

with y from −∞ to ∞. The part with sin θ cos(yr)/y is odd in y and drops out. At large r, therefore,

u = N [sin θ − π w A cos θ].

Step 4: the amplitude. Insert u into (2). This gives

(E − ε) A = w + A S(E),
S(E) = P∫ dE' w(E')²/(E − E') + Σ w_n²/(E − E_n),

and so A = w/(E − ε − S). S is the energy shift of the level.

Step 5: the phase shift. A wave sin(θ + δ_r) is proportional to sin θ + tan δ_r cos θ. Comparison with Step 3 gives tan δ_r = −π w A. With Γ = 2π w² the total phase is

δ = δ_bg − arctan[ (Γ/2) / (E − δμ(B − Bc) − S) ].

Step 6: the threshold limit. As k → 0, sin(kr + δ_bg) goes over into k(r − a_bg) outside the forces, after removal of any multiple of π from δ_bg. Inside, the same scaling gives ψ_E → N k U. Hence w → N k I and

Γ/2 = π w² → π N² k² I² = 2m k I²/ħ².

Define Δ by

a_bg Δ = 2m I²/(ħ² δμ).

Then Γ/2 → k a_bg δμ Δ. Because Γ is positive, a_bg δμ Δ is positive.

The shift tends to a finite value S0 = S(0). Near threshold w(E')² is proportional to √E', so the integrand w²/E' behaves as 1/√E' and can be integrated. Define

B0 = Bc − S0/δμ.

The denominator in the phase formula then tends to −δμ(B − B0).

Step 7: the scattering length. Hold B fixed at a value other than B0 and let k → 0. Both phases are proportional to k in this limit, so their tangents add:

tan δ/k → −a_bg + a_bg δμ Δ/[δμ(B − B0)].

The plus sign arises from two minus signs, one before the arctangent and one in its denominator. With a = −lim (tan δ)/k,

a(B) = a_bg − a_bg Δ/(B − B0) = a_bg [1 − Δ/(B − B0)].

The bracket vanishes at B = B0 + Δ.

4. Second derivation: comparing zero-energy waves at different fields

This route starts again from (1) and (2), sets E = 0 from the outset, and uses no continuum basis and no phase shift.

Step 1: normalisation. At each field scale the solution so that u = r − a outside the forces. This is possible unless the outer slope of u is zero.

Zero slope can occur at one field at most. To see this, note first that a non-zero solution of the background equation with u(0) = 0 is a multiple of U, and its outer slope is non-zero because a_bg is finite. A zero-slope solution of (1) therefore has A ≠ 0 and can be scaled to A = 1. Two such solutions would differ by a background solution of zero slope, which is zero. So u is fixed, and (2) then fixes ε and with it B.

With unit slope, A is non-zero as well. If A were zero, u would equal U, and (2) would demand I = 0, against the premise.

Step 2: an identity for two fields. Let (u1, A1) belong to field B1 and (u2, A2) to field B2. Multiply (1) for u1 by u2, multiply (1) for u2 by u1, subtract and integrate. The potential V cancels. What remains is

−(ħ²/2m) [u1′u2 − u2′u1] + A1 ∫ W u2 dr − A2 ∫ W u1 dr = 0,

with the bracket taken at large r, since it vanishes at r = 0. There it equals (r − a2) − (r − a1) = a1 − a2. Equation (2) supplies the integrals: ∫ W u1 dr = −ε1 A1 and ∫ W u2 dr = −ε2 A2. Therefore

a1 − a2 = C (B1 − B2) A1 A2, C = 2m δμ/ħ².

Step 3: three fields. Write the identity for the pairs (1,2), (2,3) and (3,1) and add. The left-hand sides cancel. Division by C A1 A2 A3 leaves

(B1 − B2)/A3 + (B2 − B3)/A1 + (B3 − B1)/A2 = 0.

This is the condition that the three points (B, 1/A) lie on a straight line. Since the three fields are arbitrary, 1/A is a linear function of B.

Step 4: the line has a slope. Suppose 1/A were constant. Then A would be the same at all fields. Equation (1), with u(0) = 0 and unit outer slope, would fix one and the same u by the uniqueness argument of Step 1. Equation (2) could then not hold at two fields, because ε changes and A is not zero. Hence

1/A = q (B − B0), q ≠ 0.

This defines B0. No finite A exists there, so B0 is the field of zero outer slope.

Step 5: the scattering length. Insert the line into the two-field identity, with B1 = B:

a(B) − a(B2) = (C/q²) (B − B2)/[(B − B0)(B2 − B0)]
= (C/q²) [1/(B2 − B0) − 1/(B − B0)].

Now let B2 grow without bound. Then A2 → 0, equation (1) becomes the background equation, u2 → U and a(B2) → a_bg. The result is

a(B) = a_bg − (C/q²)/(B − B0).

With a_bg Δ = C/q² this is a(B) = a_bg [1 − Δ/(B − B0)]. Because C has the sign of δμ, the product a_bg δμ Δ is positive.

Step 6: the width. For growing B, (2) gives δμ(B − Bc) A → −I, while Step 4 gives (B − Bc) A → 1/q. Hence 1/q = −I/δμ and

a_bg Δ = C I²/δμ² = 2m I²/(ħ² δμ),

the same width as in the first derivation.

5. What each route assumes

Both routes share these premises:
• one open channel and one closed-channel level, with no loss, so that V and W are real;
• a level energy linear in B over the whole field range in use, including the interval from the pole to the zero;
• V and W independent of B and decaying as stated in Section 2;
• a finite, non-zero a_bg and non-zero values of δμ and I.

The first route further assumes that the background solutions form a complete set and that w(E) is smooth. It takes k → 0 at fixed B ≠ B0. In return it gives the phase shift at finite energy and expresses B0 through the shift S0.

The second route works at E = 0. It needs the uniqueness of the regular solution and the behaviour of (1) as A → 0, but no principal values. It gives the field dependence and the width, and defines B0 as the field where the outer slope vanishes. It does not give the phase shift at finite energy.

6. A case that can be solved directly

Take units with ħ²/(2m) = 1. Let the open channel have a hard wall at r = d and no other potential, so that u(d) = 0 replaces u(0) = 0. Put x = r − d and W = g exp(−x/b). The background wave is U = x, so a_bg = d, and I = ∫ W x dx = g b².

At E = 0, direct integration of (1) gives

u = x − A g b² [1 − exp(−x/b)].

Equation (2) then fixes A = −g b²/(ε − g²b³/2). At large x, u = r − (d + A g b²), hence

a = d − g²b⁴/(ε − g²b³/2).

Compare this with the first route. There w² = g²b⁴k/[π(1 + k²b²)²], and the shift at threshold is

S0 = −(2g²b⁴/π) ∫ dk/(1 + k²b²)² = −g²b³/2,

with k from 0 to ∞. The general formula a = a_bg − I²/(ε + S0) reproduces the direct solution.

At finite energy, define p = g b²/(1 + k²b²). The direct solution is

u = sin kx + A p [exp(−x/b) − cos kx].

Equation (2) gives A = k p/(k² − ε − S) with

S = g²b³ (k²b² − 1)/[2(1 + k²b²)²].

The large-x wave has tan δ_r = −A p = −k p²/(k² − ε − S). Since π w² = k p², this is the phase formula of Section 3, and the principal-value integral for S gives the same shift.

7. Numbers for a model pair

Consider a model pair of atoms, each with the mass of ⁶Li, 6.015 amu. The following parameters are assumed: a pole at B0 = 83.2 mT, which is 832 G; a background length a_bg = −1580 a0, where a0 is the Bohr radius; a width Δ = −30 mT; and a moment difference δμ = 2 μB, where μB is the Bohr magneton. The results below are those of this model.

Both a_bg and Δ are negative and δμ is positive, so a_bg δμ Δ is positive, as required. The zero lies below the pole, at

B0 + Δ = 53.2 mT.

Between the zero and the pole, Δ/(B − B0) exceeds 1. The bracket is then negative and a is positive. Above the pole a is negative.

Field (mT) | a (units of a0)
60 | 463
70 | 2010
80 | 1.32 × 10⁴
90 | −8550
100 | −4400

Setting a target. Solving the formula for the field gives

B = B0 + Δ/(1 − a/a_bg).

For a target of a = 2000 a0 the model needs B = 70.0 mT.

Sensitivity to field error. Differentiation gives

da/dB = a_bg Δ/(B − B0)².

At the zero, where B − B0 = Δ, this becomes a_bg/Δ. In the model it is 52.7 a0 per mT.

Finite collision energy. Take E = kB T with T = 10⁻⁸ K, which is 8.62 × 10⁻¹³ eV. Then k|a_bg| = 0.0294, and the threshold law gives Γ/2 = k a_bg δμ Δ = 1.02 × 10⁻⁷ eV, which is larger than E. Insert this into the phase formula at B = 60 mT, with δ_bg = −k a_bg and the shift held at S0. The quantity −(tan δ)/k is then 462 a0, within one percent of the zero-energy value in the table.